# Refraction correction to the silicon 004 Bragg angle: a program that tests the result

```python
"""Refraction correction to the silicon 004 Bragg angle, Cu K-alpha1, symmetric case.

Result under test: the centre of the reflection lies above the vacuum Bragg angle
theta_B by 2*delta/sin(2*theta_B), with refractive index n = 1 - delta and
delta = r_e*lambda^2*n_e/(2*pi).  r_e: classical electron radius, n_e: electron
density including the dispersion correction f1 per atom, d = a/4: plane spacing.
Lengths are in nm, on the PySCF grid in bohr, unless a comment says otherwise.  Angles are in rad, except that
those divided by ARCSEC, the offsets and all values read from them are in arcsec.
The main test solves the wave equation through the layered electron density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, dft

ARCSEC = np.pi / 180 / 3600
table = const.physical_constants
x_unit_name = 'Copper x unit' if 'Copper x unit' in table else 'Cu x unit'
wavelength = 1537.400 * table[x_unit_name][0] * 1e9
a_si = table['lattice parameter of silicon'][0] * 1e9
r_e = table['classical electron radius'][0] * 1e9
bohr = table['Bohr radius'][0] * 1e9
hartree_ev = table['Hartree energy in eV'][0]
photon_ev = const.h * const.c / (wavelength * 1e-9) / const.e
Z = 14
d = a_si / 4
k = 2 * np.pi / wavelength
G = 2 * np.pi / d
theta_b = np.arcsin(wavelength / (2 * d))
sin2 = np.sin(2 * theta_b)

# --- refractive index from the field scattered forward by a sheet of electrons
# lengths in units of 1/k; a wide smooth aperture makes the integral converge
rho = np.arange(0, 6000, 0.05)
height = 3000.0
dist = np.sqrt(rho**2 + height**2)
path = dist - height
sheet = np.trapezoid if hasattr(np, 'trapezoid') else np.trapz
integrand = 2*np.pi*rho/dist*np.exp(1j*path - (path/300)**2)
sheet_integral = sheet(integrand, rho)
n_free = 8 * Z / a_si**3
delta_free = r_e * wavelength**2 * n_free / (2 * np.pi)
delta_sheet = r_e * n_free * sheet_integral.imag / k**2
assert abs(delta_sheet / delta_free - 1) < 1e-3
assert abs(sheet_integral.real) < 1e-2

# --- K-shell dispersion: hydrogenic oscillator density per electron,
# x = photon energy / hydrogenic binding energy, continued below x = 1
def osc_density(x):
    x = np.asarray(x, dtype=float)
    s = np.sqrt(np.maximum(np.abs(x - 1), 1e-14))
    above = np.arctan(s) / s
    below = np.arctanh(np.minimum(s, 0.999999)) / s
    expo = np.exp(-4 * np.where(x >= 1, above, below))
    norm = np.where(x >= 1, 1 - np.exp(-2 * np.pi / s), 1.0)
    return 128 / 3 * expo / norm / x**4

levels = np.arange(2, 3000, dtype=float)
log_f = (np.log(256/3) + 5*np.log(levels) + (2*levels-4)*np.log(levels-1)
         - (2*levels+4)*np.log(levels+1))
discrete = np.exp(log_f).sum()
continuum = quad(osc_density, 1, 10)[0] + quad(osc_density, 10, np.inf)[0]
assert abs(discrete + continuum - 1) < 1e-4      # one electron, total strength 1

z_eff = Z - 0.3                                  # inner screening of a 1s electron
edge_ev = 1840.0                                 # rough K edge of silicon
binding_ev = z_eff**2 / 2 * hartree_ev
x_edge, x_ph = edge_ev / binding_ev, photon_ev / binding_ev
near = quad(lambda x: -osc_density(x) * x**2 / (x + x_ph), x_edge, 2 * x_ph,
            weight='cauchy', wvar=x_ph, limit=200)[0]
far = quad(lambda x: osc_density(x) * x**2 / (x_ph**2 - x**2), 2*x_ph, np.inf)[0]
f1 = 2 * (near + far)
f2 = 2 * np.pi / 2 * x_ph * float(osc_density(x_ph))
xs = np.geomspace(x_edge, 3000, 400001)          # damped oscillators, summed directly
damping = 0.005
response = 2 * sheet(osc_density(xs) * xs**2
                     / (x_ph**2 - xs**2 + 1j * damping * x_ph), xs)
assert abs(response.real - f1) < 0.01
assert abs(-response.imag - f2) < 0.01
assert 0.05 < f1 < 0.5

n_e = 8 * (Z + f1) / a_si**3
delta = r_e * wavelength**2 * n_e / (2 * np.pi)
beta = delta * f2 / (Z + f1)
shift_free = 2 * delta_free / sin2 / ARCSEC
shift = 2 * delta / sin2 / ARCSEC

# --- form factor at 004 from the free-atom Hartree-Fock density
def form_factor(basis):
    mol = gto.M(atom='Si 0 0 0', basis=basis, spin=2, verbose=0)
    mf = scf.UHF(mol).newton()
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    grid = dft.gen_grid.Grids(mol)
    grid.level = 5
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    density = dft.numint.eval_rho(mol, ao, dm[0] + dm[1])
    radius = np.linalg.norm(grid.coords, axis=1)
    count = np.dot(grid.weights, density)
    assert abs(count - Z) < 2e-3
    return np.dot(grid.weights, density * np.sinc(G * bohr * radius / np.pi))

f004_small = form_factor('cc-pvtz')
f004 = form_factor('cc-pvqz')
assert abs(f004 - f004_small) < 0.05
ratio = (f004 + f1) / (Z + f1)                   # 004 amplitude / forward amplitude

# --- wave equation through the laterally averaged density, slab by slab
offsets = np.linspace(-4, 11, 3001)              # arcsec from theta_b
angles = theta_b + offsets * ARCSEC
q0 = np.pi / d

def plane_profile(z, first_harmonic):
    """Periodic row of Gaussian planes with mean 1 and given first harmonic."""
    m = np.arange(1, 25)[:, None]
    return 1 + 2 * np.sum(first_harmonic**(m**2) * np.cos(m * G * z), axis=0)

def period_matrix(slabs, absorb):
    z = (np.arange(slabs) + 0.5) * d / slabs
    chi = -2 * delta * plane_profile(z, ratio) + 0j
    if absorb:                                   # absorption sits in the atomic cores
        chi = chi + 2j * beta * plane_profile(z, np.exp(-(G * 0.008)**2 / 2))
    total = np.tile(np.eye(2, dtype=complex), (len(angles), 1, 1))
    for c in chi:
        kz = k * np.sqrt(np.sin(angles)**2 + c)
        phase = kz * d / slabs
        step = np.empty_like(total)
        step[:, 0, 0] = step[:, 1, 1] = np.cos(phase)
        step[:, 0, 1] = np.sin(phase) * q0 / kz
        step[:, 1, 0] = -np.sin(phase) * kz / q0
        total = step @ total
    return total

def stop_band(matrix):
    """Angles where Bloch waves turn evanescent: |trace|/2 exceeds 1."""
    excess = -(matrix[:, 0, 0] + matrix[:, 1, 1]).real / 2 - 1
    i = np.where(np.sign(excess[1:]) != np.sign(excess[:-1]))[0]
    assert len(i) == 2
    edge = offsets[i] - excess[i]*(offsets[i+1]-offsets[i])/(excess[i+1]-excess[i])
    return edge.mean(), edge[1] - edge[0]

periods = 2**19

def reflectivity(matrix):
    m = np.linalg.matrix_power(matrix, periods)
    s = k * np.sin(angles) / q0
    top = m[:, 1, 0] + 1j*s*m[:, 1, 1] - 1j*s*m[:, 0, 0] + s**2 * m[:, 0, 1]
    bottom = m[:, 1, 0] - 1j*s*m[:, 1, 1] - 1j*s*m[:, 0, 0] - s**2 * m[:, 0, 1]
    return np.abs(top / bottom)**2

def half_height_midpoint(curve):
    peak = int(np.argmax(curve))
    half = curve[peak] / 2
    lo = hi = peak
    while curve[lo] > half:
        lo -= 1
    while curve[hi] > half:
        hi += 1
    left = np.interp(half, [curve[lo], curve[lo+1]], [offsets[lo], offsets[lo+1]])
    right = np.interp(half, [curve[hi], curve[hi-1]], [offsets[hi], offsets[hi-1]])
    return (left + right) / 2

clear = period_matrix(48, False)
centre, width = stop_band(clear)
centre_coarse, width_coarse = stop_band(period_matrix(24, False))
width_formula = 2 * (2 * delta * ratio) / sin2 / ARCSEC
assert abs(centre - shift) < 0.005
assert abs(width / width_formula - 1) < 0.01
curve_clear = reflectivity(clear)
assert curve_clear.max() < 1 + 1e-5
mid_clear = half_height_midpoint(curve_clear)
assert abs(mid_clear - shift) < 0.03
curve_abs = reflectivity(period_matrix(48, True))
mid_abs = half_height_midpoint(curve_abs)
max_abs = offsets[np.argmax(curve_abs)]
assert max_abs < centre                          # maximum on the low-angle side

# --- exact ray construction, also for a surface miscut from the planes
def exact_ray_shift(miscut):
    n = 1 - delta
    inside = np.arcsin(np.sin(theta_b) / n)
    outside = np.arccos(n * np.cos(inside - miscut))
    return inside - theta_b, outside - (inside - miscut)

part_bragg, part_surface = exact_ray_shift(0.0)
assert abs(part_bragg / (delta * np.tan(theta_b)) - 1) < 1e-4
assert abs(part_surface * np.tan(theta_b) / delta - 1) < 1e-4
miscut = np.radians(0.5)
shift_miscut = sum(exact_ray_shift(miscut)) / ARCSEC
miscut_formula = delta*(np.tan(theta_b) + 1/np.tan(theta_b - miscut)) / ARCSEC
assert abs(shift_miscut - miscut_formula) < 1e-3

# --- lattice parameter inferred from the computed band centre without correction
a_apparent = 4 * wavelength / (2 * np.sin(theta_b + centre * ARCSEC))
strain_error = a_apparent / a_si - 1
assert abs(strain_error / (-delta / np.sin(theta_b)**2) - 1) < 3e-3

# --- sizes of neglected effects; expansion, vibration, line width are rough inputs
expansion, vibration_nm, line_ev = 2.6e-6, 0.0076, 2.0
per_kelvin = (np.arcsin(wavelength / (2 * d * (1 + expansion))) - theta_b) / ARCSEC
line_spread = line_ev / photon_ev * np.tan(theta_b) / ARCSEC
debye_waller = np.exp(-(G * vibration_nm)**2 / 2)
needed = Z * 3.40 / shift_free
assert shift_free < shift < 3.40

print(f"wavelength of Cu K-alpha1: {wavelength:.7f} nm")
print(f"photon energy: {photon_ev/1e3:.4f} keV")
print(f"silicon lattice parameter a: {a_si:.7f} nm")
print(f"004 plane spacing d: {d:.7f} nm")
print(f"classical electron radius: {r_e:.5e} nm")
print(f"sin(theta_B): {np.sin(theta_b):.6f}")
print(f"vacuum Bragg angle theta_B: {np.degrees(theta_b):.5f} degree")
print(f"sin(2 theta_B): {sin2:.6f}")
print(f"tan(theta_B): {np.tan(theta_b):.5f}")
print(f"electron density, Z = 14 only: {n_free:.2f} per nm3")
print(f"delta, Z = 14 only: {delta_free:.4e}")
print(f"delta from integrated sheet field: {delta_sheet:.4e}")
print(f"shift, Z = 14 only: {shift_free:.3f} arcsec")
print(f"K edge (rough input): {edge_ev/1e3:.2f} keV")
print(f"effective K-shell charge: {z_eff:.1f}")
print(f"hydrogenic strength sum (should be 1): {discrete+continuum:.5f}")
print(f"K-shell f': {f1:.3f} electrons per atom")
print(f"K-shell f'': {f2:.3f} electrons per atom")
print(f"f' from damped oscillators: {response.real:.3f} electrons per atom")
print(f"electron density with f': {n_e:.2f} per nm3")
print(f"delta with f': {delta:.4e}")
print(f"part from Bragg law inside: {part_bragg/ARCSEC:.3f} arcsec")
print(f"part from bending at surface: {part_surface/ARCSEC:.3f} arcsec")
print(f"TOTAL SHIFT with f': {shift:.3f} arcsec")
print(f"TOTAL SHIFT with f': {shift*ARCSEC*1e6:.2f} microrad")
print(f"corrected angle: {np.degrees(theta_b + shift*ARCSEC):.5f} degree")
print(f"Z + f' needed for 3.40 arcsec: {needed:.2f} electrons per atom")
print(f"stop-band centre, wave equation: {centre:.3f} arcsec")
print(f"centre change, 24 to 48 slabs: {centre-centre_coarse:.1e} arcsec")
print(f"stop-band width, wave equation: {width:.3f} arcsec")
print(f"stop-band width, formula: {width_formula:.3f} arcsec")
print(f"width change, 24 to 48 slabs: {width-width_coarse:.1e} arcsec")
print(f"form factor at 004 (UHF, cc-pVQZ): {f004:.4f} electrons")
print(f"its change from cc-pVTZ: {f004-f004_small:.1e} electrons")
print(f"crystal thickness in rocking curve: {periods*d/1e3:.1f} micrometre")
print(f"curve midpoint, no absorption: {mid_clear:.3f} arcsec")
print(f"curve midpoint, with absorption: {mid_abs:.3f} arcsec")
print(f"curve maximum, with absorption: {max_abs:.2f} arcsec")
print(f"peak reflectivity, with absorption: {curve_abs.max():.3f}")
print(f"relative error of a if uncorrected: {strain_error:.3e}")
print(f"error of a if uncorrected: {a_apparent-a_si:.3e} nm")
print(f"shift with 0.5 degree miscut: {shift_miscut:.3f} arcsec")
print(f"expansion coefficient (rough input): {expansion:.1e} per K")
print(f"Bragg angle change for +1 K: {per_kelvin:.3f} arcsec")
print(f"warming that cancels the shift: {-shift/per_kelvin:.1f} K")
print(f"line width (rough input): {line_ev:.1f} eV")
print(f"angular spread from line width: {line_spread:.0f} arcsec")
print(f"rms vibration (rough input): {vibration_nm:.4f} nm")
print(f"factor on band width from vibration: {debye_waller:.3f}")
print("no test failed")
```

Output:

```
wavelength of Cu K-alpha1: 0.1540593 nm
photon energy: 8.0478 keV
silicon lattice parameter a: 0.5431021 nm
004 plane spacing d: 0.1357755 nm
classical electron radius: 2.81794e-06 nm
sin(theta_B): 0.567331
vacuum Bragg angle theta_B: 34.56432 degree
sin(2 theta_B): 0.934383
tan(theta_B): 0.68894
electron density, Z = 14 only: 699.16 per nm3
delta, Z = 14 only: 7.4422e-06
delta from integrated sheet field: 7.4424e-06
shift, Z = 14 only: 3.286 arcsec
K edge (rough input): 1.84 keV
effective K-shell charge: 13.7
hydrogenic strength sum (should be 1): 1.00000
K-shell f': 0.243 electrons per atom
K-shell f'': 0.306 electrons per atom
f' from damped oscillators: 0.243 electrons per atom
electron density with f': 711.29 per nm3
delta with f': 7.5714e-06
part from Bragg law inside: 1.076 arcsec
part from bending at surface: 2.267 arcsec
TOTAL SHIFT with f': 3.343 arcsec
TOTAL SHIFT with f': 16.21 microrad
corrected angle: 34.56525 degree
Z + f' needed for 3.40 arcsec: 14.49 electrons per atom
stop-band centre, wave equation: 3.343 arcsec
centre change, 24 to 48 slabs: -2.5e-07 arcsec
stop-band width, wave equation: 3.635 arcsec
stop-band width, formula: 3.638 arcsec
width change, 24 to 48 slabs: 7.8e-03 arcsec
form factor at 004 (UHF, cc-pVQZ): 7.5069 electrons
its change from cc-pVTZ: -8.3e-04 electrons
crystal thickness in rocking curve: 71.2 micrometre
curve midpoint, no absorption: 3.343 arcsec
curve midpoint, with absorption: 3.349 arcsec
curve maximum, with absorption: 1.65 arcsec
peak reflectivity, with absorption: 0.972
relative error of a if uncorrected: -2.352e-05
error of a if uncorrected: -1.278e-05 nm
shift with 0.5 degree miscut: 3.386 arcsec
expansion coefficient (rough input): 2.6e-06 per K
Bragg angle change for +1 K: -0.369 arcsec
warming that cancels the shift: 9.0 K
line width (rough input): 2.0 eV
angular spread from line width: 35 arcsec
rms vibration (rough input): 0.0076 nm
factor on band width from vibration: 0.940
no test failed
```
